\section*{Equivalent Oxide Thickness of a Silica and Hafnia Gate Stack}

\section*{Problem}

A gate stack consists of a silica film of thickness $t_s=5.0$~\AA\ on a substrate, a hafnia film of thickness $t_h=20.0$~\AA\ on top of it, and a gate electrode on top of the hafnia. The relative permittivities are $\kappa_s=3.9$ for silica and $\kappa_h=20$ for hafnia. The equivalent oxide thickness (EOT) of the stack, written $t_{\rm eq}$, is the thickness of a single silica film, with the same $\kappa_s$, that has the same capacitance per area.

Treat the gate and the substrate as ideal conducting plates. The films are flat, uniform and linear, they meet at a sharp interface, and they are so wide that edge effects can be neglected. There is no free or fixed charge inside the films or at their interface.

\begin{enumerate}
\item[(a)] Derive the capacitance per area of the stack from Gauss's law.
\item[(b)] Find the formula for $t_{\rm eq}$ and its value.
\item[(c)] The potential energy of an electron changes by 1~eV across the stack. Find the part of this change that falls across each film, its gradient in each film, the charge on the plates and the capacitance per area.
\item[(d)] How does $t_{\rm eq}$ change when either film is made 1~\AA\ thinner? How small can it become if hafnia is replaced by a film of the same thickness and ever larger permittivity?
\item[(e)] Someone averages the permittivity over the thickness and treats the stack as one film with this average. What value of $t_{\rm eq}$ results, and why is it wrong?
\end{enumerate}

\section*{Solution}

\subsection*{Conventions}

The algebra is in atomic units, in which $4\pi\varepsilon_0=1$ and the elementary charge is $e=1$. Lengths are then in bohr and energies in hartree. Numbers are given in \AA\ and eV.

Let $V$ be the size of the change in an electron's potential energy from one plate to the other, and let $E$ be the size of the gradient of that energy. Because $e=1$, these have the same numerical values as the voltage and the electric field strength. The plates carry charges per area $+\sigma$ and $-\sigma$, with $\sigma>0$. All quantities below are magnitudes, so no sign is needed for the electron's negative charge.

\subsection*{(a) Capacitance per area}

In a linear dielectric, Gauss's law states that the flux of $\kappa E$ out of a closed surface is $4\pi$ times the free charge inside. The polarization charge of the films is accounted for by $\kappa$. Since the films are wide and uniform, the field is perpendicular to them.

Take a flat box of face area $A$ with one face inside the gate metal and the other in the hafnia. The field in the metal is zero, and no flux passes through the sides. The box contains the free charge $\sigma A$, so
\begin{equation}
\kappa_h E_h A = 4\pi\sigma A
\quad\Longrightarrow\quad
\kappa_h E_h = 4\pi\sigma .
\end{equation}
The second face may lie at any depth in the hafnia, so $E_h$ is uniform there. If the face is moved on into the silica, the box still contains no free charge other than $\sigma A$, because the interface carries none. Therefore
\begin{equation}
\kappa_s E_s = \kappa_h E_h = 4\pi\sigma .
\label{eq:D}
\end{equation}
The product $\kappa E$ is common to the two films, whereas the field is not. It is larger in the film with the smaller permittivity.

A uniform gradient multiplied by the film thickness gives the drop across that film:
\begin{equation}
V_s=E_s t_s=\frac{4\pi\sigma t_s}{\kappa_s},
\qquad
V_h=E_h t_h=\frac{4\pi\sigma t_h}{\kappa_h}.
\label{eq:drops}
\end{equation}
The field points the same way in both films, so the drops add:
\begin{equation}
V=V_s+V_h=4\pi\sigma\left(\frac{t_s}{\kappa_s}+\frac{t_h}{\kappa_h}\right).
\label{eq:V}
\end{equation}
The capacitance per area is $c=\sigma/V$. Dividing Eq.~(\ref{eq:V}) by $\sigma$ gives
\begin{equation}
\frac1c=\frac{V}{\sigma}
=4\pi\left(\frac{t_s}{\kappa_s}+\frac{t_h}{\kappa_h}\right).
\label{eq:c}
\end{equation}
This is the rule for capacitors in series. The sum does not change if the two films trade places, so their order has no effect on $c$.

The stored energy gives the same capacitance. The field energy per volume is $\kappa E^2/(8\pi)$, so the energy per area is
\begin{align}
w&=\frac{1}{8\pi}\left(\kappa_sE_s^2t_s+\kappa_hE_h^2t_h\right)\nonumber\\
&=\frac{4\pi\sigma}{8\pi}\left(E_st_s+E_ht_h\right)
=\frac{\sigma V}{2}=\frac{cV^2}{2}.
\end{align}
The second line uses Eq.~(\ref{eq:D}) to replace one factor $\kappa E$ in each term by $4\pi\sigma$, then uses $V=E_st_s+E_ht_h$ and finally $\sigma=cV$. It also shows that the energy is divided between the films in the same proportion as the voltage.

\subsection*{(b) Equivalent oxide thickness}

For a single silica film of thickness $t_{\rm eq}$, the same argument with one term in place of two gives $1/c=4\pi t_{\rm eq}/\kappa_s$. By definition this equals the value for the stack:
\begin{equation}
\frac{4\pi t_{\rm eq}}{\kappa_s}
=4\pi\left(\frac{t_s}{\kappa_s}+\frac{t_h}{\kappa_h}\right).
\end{equation}
Multiplying both sides by $\kappa_s/(4\pi)$ gives
\begin{equation}
t_{\rm eq}=t_s+\frac{\kappa_s}{\kappa_h}\,t_h .
\label{eq:eot}
\end{equation}
Silica counts with its full thickness because it is the reference material. Hafnia counts with its thickness reduced by the factor $\kappa_s/\kappa_h=3.9/20=0.195$. With the given data,
\begin{align}
t_{\rm eq}&=5.0~\text{\AA}+0.195\times20.0~\text{\AA}\nonumber\\
&=5.0~\text{\AA}+3.9~\text{\AA}
=8.9~\text{\AA}=0.89~\text{nm}.
\end{align}

The hafnia term has the same digits as the permittivity of silica because the hafnia thickness in \AA\ happens to equal its permittivity. A stack without this coincidence shows the role of each factor. For 7~\AA\ of silica and 31~\AA\ of a material with permittivity 12, Eq.~(\ref{eq:eot}) gives
\begin{equation}
7~\text{\AA}+\frac{3.9}{12}\times31~\text{\AA}=17.075~\text{\AA}.
\end{equation}

Both values were tested against the definition of the EOT. Poisson's equation was solved on a mesh through the stack, and the thickness of a single silica film, solved in the same way, was varied until its plate charge matched. The results agree with Eq.~(\ref{eq:eot}), as the numerical output shows. This tests the algebra within the stated model. It does not test whether a real film has the assumed permittivity.

Three simple cases help in reading the formula. If $t_h=0$, then $t_{\rm eq}=t_s$. If $\kappa_h=\kappa_s$, then $t_{\rm eq}=t_s+t_h$, the physical thickness, here 25~\AA. If the silica is absent, $t_{\rm eq}$ is the hafnia term alone, 3.9~\AA. The actual stack is 25~\AA\ thick but has the capacitance of 8.9~\AA\ of silica.

\subsection*{(c) Drops, gradients, charge and capacitance}

In terms of $t_{\rm eq}$, the total drop is $V=4\pi\sigma t_{\rm eq}/\kappa_s$. Dividing each drop in Eq.~(\ref{eq:drops}) by this expression removes $\sigma$:
\begin{equation}
\frac{V_s}{V}=\frac{t_s}{t_{\rm eq}},
\qquad
\frac{V_h}{V}=\frac{(\kappa_s/\kappa_h)t_h}{t_{\rm eq}} .
\end{equation}
Each film takes the same share of the voltage as it contributes to the EOT. For $V=1$~eV,
\begin{align}
V_s&=\frac{5.0}{8.9}\times1~\text{eV}=0.562~\text{eV},\\
V_h&=\frac{3.9}{8.9}\times1~\text{eV}=0.438~\text{eV}.
\end{align}
The silica makes up one fifth of the physical thickness but takes more than half of the drop.

The gradients follow on division by the thicknesses:
\begin{align}
E_s&=\frac{V_s}{t_s}=\frac{V}{t_{\rm eq}}
=\frac{1~\text{eV}}{8.9~\text{\AA}}=0.1124~\text{eV/\AA},\\
E_h&=\frac{V_h}{t_h}
=\frac{0.438~\text{eV}}{20.0~\text{\AA}}=0.0219~\text{eV/\AA}.
\end{align}
Their ratio is $\kappa_h/\kappa_s=20/3.9=5.128$, as Eq.~(\ref{eq:D}) requires. The first line also shows that the gradient in the silica of the stack equals that in the equivalent single film at the same $V$. This must be so, since both have the same plate charge and the same permittivity.

The gradient in the silica corresponds to a field of 11.2~MV/cm. Thick silica films break down at roughly 10~MV/cm, so the drop of 1~eV is a convenient reference value here, not a recommended operating voltage. The model leaves out both breakdown and tunnelling through the films. Within the model the drops, gradients and plate charge are proportional to $V$, so their values at a smaller voltage follow by scaling, while the capacitance and the EOT stay the same.

The plate charge is $\sigma=\kappa_sE_s/(4\pi)$ in atomic units. To use a gradient in eV/\AA, the unit of $e^2/(4\pi\varepsilon_0)$ must be restored. It is one hartree times one bohr, $E_{\rm H}a_0$, so the number of elementary charges per area is
\begin{equation}
\sigma=\frac{\kappa_sE_s}{4\pi E_{\rm H}a_0}=0.002422~\text{\AA}^{-2},
\end{equation}
with $E_{\rm H}$ in eV and $a_0$ in \AA. Its inverse is about 413~\AA$^2$, the plate area that holds one elementary charge.

For the capacitance in SI units, the factor $1/(4\pi)$ of the atomic units becomes $\varepsilon_0$:
\begin{equation}
c=\frac{\kappa_s}{4\pi t_{\rm eq}}
\quad\longrightarrow\quad
c=\frac{\varepsilon_0\kappa_s}{t_{\rm eq}}
=3.88~\mu\text{F/cm}^2 .
\end{equation}
An energy change of 1~eV for an electron corresponds to 1~V between the plates, so the same value follows from the plate charge in coulombs per area divided by 1~V.

\subsection*{(d) Thinner films and larger permittivity}

Equation~(\ref{eq:eot}) is linear in both thicknesses, with
\begin{equation}
\frac{\partial t_{\rm eq}}{\partial t_s}=1,
\qquad
\frac{\partial t_{\rm eq}}{\partial t_h}=\frac{\kappa_s}{\kappa_h}=0.195 .
\end{equation}
Removing 1~\AA\ of silica lowers the EOT from 8.9~\AA\ to 7.9~\AA. Removing 1~\AA\ of hafnia lowers it to $8.9-0.195=8.705$~\AA. One \AA\ of silica therefore weighs as much as $1/0.195$, or about 5.1, \AA\ of hafnia. The third decimal shows the small change within the model and is not a claim about the accuracy of a real thickness.

If $\kappa_h$ grows at fixed $t_h$, the second term of Eq.~(\ref{eq:eot}) tends to zero and
\begin{equation}
t_{\rm eq}\longrightarrow t_s=5.0~\text{\AA}.
\end{equation}
The field in the upper film then vanishes, and the whole drop falls across the silica. For a permittivity of $10^6$ the numerical solution gives 5.000~\AA. With the silica in place, a better upper film can save at most the 3.9~\AA\ that hafnia contributes. Any further reduction has to come from the silica film.

\subsection*{(e) The averaged permittivity}

Let $T=t_s+t_h=25$~\AA. The average over the thickness is
\begin{equation}
\bar\kappa=\frac{t_s\kappa_s+t_h\kappa_h}{T}
=\frac{5.0\times3.9+20.0\times20}{25}=16.78 .
\end{equation}
One film of thickness $T$ and permittivity $\bar\kappa$ would have the EOT
\begin{equation}
\frac{\kappa_s}{\bar\kappa}\,T=\frac{3.9}{16.78}\times25~\text{\AA}=5.81~\text{\AA}.
\end{equation}
This is 35\% below the correct 8.9~\AA, relative to the correct value.

The average $\bar\kappa$ belongs to a different geometry. Suppose that silica and hafnia stand side by side, each reaching from plate to plate over the distance $T$, and cover the fractions $t_s/T$ and $t_h/T$ of the area. The field is then $V/T$ in both materials. The charge per area is $\kappa_sV/(4\pi T)$ on the first part and $\kappa_hV/(4\pi T)$ on the second, and its mean over the plate is $\bar\kappa V/(4\pi T)$. Averaging $\kappa$ thus assumes a common field. In the stack it is $\kappa E$ that is common.

The permittivity $\kappa_{\rm eff}$ that does represent the stack as one film of thickness $T$ follows from $T/\kappa_{\rm eff}=t_s/\kappa_s+t_h/\kappa_h=t_{\rm eq}/\kappa_s$:
\begin{equation}
\kappa_{\rm eff}=\frac{\kappa_sT}{t_{\rm eq}}
=\frac{3.9\times25}{8.9}\approx11.0 .
\end{equation}
To see that $\bar\kappa$ cannot be smaller than $\kappa_{\rm eff}$, multiply out
\begin{align}
&(t_s\kappa_s+t_h\kappa_h)
\left(\frac{t_s}{\kappa_s}+\frac{t_h}{\kappa_h}\right)-(t_s+t_h)^2\nonumber\\
&\qquad=t_st_h\left(\frac{\kappa_s}{\kappa_h}+\frac{\kappa_h}{\kappa_s}-2\right)
=t_st_h\,\frac{(\kappa_h-\kappa_s)^2}{\kappa_s\kappa_h}\ge0 .
\end{align}
The squares $t_s^2$ and $t_h^2$ cancel in the first step. The first product is $(\bar\kappa T)(T/\kappa_{\rm eff})$, so the inequality says that $\bar\kappa/\kappa_{\rm eff}\ge1$. For two films of nonzero thickness and different permittivity, the averaged permittivity therefore gives too small an EOT.

\subsection*{When the assumptions do not hold}

\paragraph{Gradual interface.} If the materials mix, the permittivity becomes a function $\kappa(x)$ of depth. With no free charge inside, $E(x)=4\pi\sigma/\kappa(x)$ still holds. Integrating over the thickness and comparing with $V=4\pi\sigma t_{\rm eq}/\kappa_s$ gives
\begin{equation}
t_{\rm eq}=\kappa_s\int_0^T\frac{dx}{\kappa(x)} .
\end{equation}
Equation~(\ref{eq:eot}) is the case of two constant pieces.

\paragraph{Fixed charge at the interface.} Let $\sigma$ now be the signed charge per area on the gate, $V$ the signed voltage of the gate relative to the substrate, and $\sigma_f$ a fixed charge per area at the interface. Gauss's law gives $\kappa_hE_h=4\pi\sigma$ and $\kappa_sE_s=4\pi(\sigma+\sigma_f)$, so
\begin{equation}
V=4\pi\sigma\left(\frac{t_s}{\kappa_s}+\frac{t_h}{\kappa_h}\right)
+\frac{4\pi\sigma_ft_s}{\kappa_s}.
\end{equation}
The last term shifts the voltage by a constant. The ratio $\sigma/V$ is then no longer the right measure, but the differential capacitance $d\sigma/dV$ is unchanged, and so is the EOT obtained from it.

\paragraph{Semiconductor substrate.} A semiconductor is not an ideal plate, because part of the voltage drops inside it. If its own differential capacitance per area is $c_{\rm sc}$, the changes in voltage add for the same change in charge, and the measured value obeys $1/c_{\rm meas}=1/c+1/c_{\rm sc}$. Converting $c_{\rm meas}$ to a silica thickness gives
\begin{equation}
\frac{\kappa_s}{4\pi c_{\rm meas}}
=t_{\rm eq}+\frac{\kappa_s}{4\pi c_{\rm sc}} .
\end{equation}
For positive $c_{\rm sc}$ this exceeds the EOT. The second term must be subtracted before a measured capacitance is compared with the 8.9~\AA\ found here, which describes the two films alone.

\section*{Numbers as computed}
\begin{verbatim}
silica thickness              5.0 angstrom
silica relative permittivity  3.9 (no unit)
hafnia thickness              20.0 angstrom
hafnia relative permittivity  20.0 (no unit)
total physical thickness      25.0 angstrom
permittivity ratio silica/hafnia  0.195 (no unit)
hafnia contribution to EOT    3.90 angstrom
EOT from formula   8.9000 angstrom
EOT from Poisson matching     8.9000 angstrom
EOT converted                 0.89 nm
potential-energy drop applied 1.00 eV
drop across silica            0.562 eV
drop across hafnia            0.438 eV
energy gradient in silica     0.1124 eV/angstrom
energy gradient in hafnia     0.0219 eV/angstrom
gradient ratio silica/hafnia  5.128 (no unit)
plate charge                  0.002422 e/angstrom^2
capacitance per area          3.88 microfarad/cm^2
EOT, silica thinner by 1 angstrom  7.900 angstrom
EOT, hafnia thinner by 1 angstrom  8.705 angstrom
EOT, hafnia permittivity 1e6  5.000 angstrom
thickness-averaged permittivity    16.78 (no unit)
mistaken EOT from that average     5.81 angstrom
second stack (7 silica, 31 at 12): EOT 17.075 angstrom
\end{verbatim}
